# Does heat-induced p-type conversion of germanium prove vacancy acceptors?

**Question**

I heated an n-type germanium wafer to about 700 °C, quenched it, and found that it had become p-type. No acceptor was added on purpose. Heating creates vacancies, quenching can trap them, and a vacancy in germanium can accept electrons. Can I therefore take the hole density as a measure of the quenched vacancies? A colleague suspects copper, but the surface looked clean and the wafer was hot for only ten minutes. Could so little copper, in so short a time, matter?

**Answer**

The conversion shows that negatively charged acceptors now outweigh the donors. It does not show what those acceptors are. Copper on lattice sites is a sufficient alternative, and the amount required is a fraction of a monolayer. Vacancies may still take part in the process, because interstitial copper can enter a site through

$$\mathrm{Cu}_i+V\rightleftharpoons \mathrm{Cu}_s .$$

The acceptor left behind is then substitutional copper, not an empty site.

**What the sign of the carriers measures**

Measure energies from the valence-band edge. Let $\mu$ be the Fermi level, $N_D$ the density of ionized shallow donors, and $n,p$ the electron and hole densities. For nondegenerate bands

$$n=N_c e^{(\mu-E_g)/kT},\qquad p=N_v e^{-\mu/kT}.$$

Substitutional copper is modelled as a triple acceptor with rough levels $E_1=0.04$, $E_2=0.33$ and $E_3=0.40$ eV. Neutral copper binds three holes, and each accepted electron removes one. The holes occupy four valence-like orbitals, taken as degenerate, with excited bound states left out. An acceptor with $m$ levels in charge state $-j$ has $m-j$ bound holes, hence $w_j=\binom{4}{m-j}$ arrangements. For copper the weights are $4,6,4,1$.

Reaching charge $-j$ costs $\varepsilon_j=\sum_{k=1}^jE_k$, while the electron reservoir supplies $j\mu$. The mean number of accepted electrons is therefore

$$\bar q(\mu)=\frac1Z\sum_j j\,w_je^{(j\mu-\varepsilon_j)/kT},\qquad
Z=\sum_jw_je^{(j\mu-\varepsilon_j)/kT}.$$

Differentiating the numerator brings down $j/kT$; differentiating $1/Z$ subtracts $\bar q/kT$. Thus

$$\frac{d\bar q}{d\mu}=\frac{\langle j^2\rangle-\langle j\rangle^2}{kT}\ge0.$$

With several acceptor species $a$, charge neutrality reads

$$n-p+\sum_aN_a\bar q_a(\mu)=N_D. \tag{1}$$

As $\mu$ rises, $n$ rises, $p$ falls and no $\bar q_a$ falls. The left side is strictly increasing, so (1) has one solution.

Define p-type for now by $p>n$. The boundary $n=p$ gives

$$N_ce^{(\mu_i-E_g)/kT}=N_ve^{-\mu_i/kT}.$$

Taking logarithms and collecting $\mu_i$,

$$\mu_i=\frac{E_g}{2}+\frac{kT}{2}\ln\frac{N_v}{N_c}.$$

At this level $n-p=0$. If the acceptor charge there exceeds $N_D$, the solution of (1) must lie lower, where $p>n$. The reverse argument also holds, so

$$p>n\quad\Longleftrightarrow\quad\sum_aN_a\bar q_a(\mu_i)>N_D. \tag{2}$$

This inequality contains a sum over species, not their names. It also shows that donor loss alone cannot cause conversion: without acceptors, (1) gives $n-p=N_D\ge0$. Donor loss merely lowers the acceptor charge needed.

**How much copper changes the type?**

For copper alone, (2) gives the threshold $N^*=N_D/\bar q(\mu_i)$. Take $N_D=10^{15}$ cm⁻³, $T=300$ K, $E_g=0.66$ eV, $N_c=10^{19}$ cm⁻³ and $N_v=5\times10^{18}$ cm⁻³. Then $\mu_i=0.321$ eV, close to the second copper level, and $\bar q(\mu_i)=1.327$. Hence

$$N^*=\frac{10^{15}}{1.327}=7.54\times10^{14}\ \mathrm{cm^{-3}}.$$

Less copper than donors suffices because some copper atoms accept two electrons. Near this threshold, however, the wafer is almost intrinsic.

A Hall measurement has a different threshold, because electrons are more mobile. Write the mobilities as $u_e,u_h$, and put the magnetic field $B$ along $z$. Each carrier obeys $\mathbf v=\pm u(\mathbf E+\mathbf v\times\mathbf B)$, plus for holes and minus for electrons. To first order in $B$, with the transverse field $E_y$ itself of order $B$,

$$v_y^h=u_hE_y-u_h^2BE_x,\qquad
v_y^e=-u_eE_y-u_e^2BE_x.$$

The transverse current $J_y=e(pv_y^h-nv_y^e)$ must vanish:

$$(pu_h+nu_e)E_y=(pu_h^2-nu_e^2)BE_x .$$

Since $J_x=e(pu_h+nu_e)E_x$, the Hall coefficient is

$$R_H=\frac{E_y}{J_xB}=\frac{pu_h^2-nu_e^2}{e(pu_h+nu_e)^2}.$$

Let $b=u_e/u_h$. The sign changes at $p=b^2n$. Combining this with $np=n_i^2$ gives $n=n_i/b$ and $p=bn_i$. Because $p=n_ie^{(\mu_i-\mu)/kT}$, the Fermi level is then $\mu_i-kT\ln b$. Inserting these values into (1),

$$N_H=\frac{N_D+n_i(b-1/b)}{\bar q(\mu_i-kT\ln b)}.$$

For $u_e=3900$ and $u_h=1900$ cm²/Vs, with $n_i=2.02\times10^{13}$ cm⁻³, this gives $N_H=8.68\times10^{14}$ cm⁻³. At the intermediate copper density $8.11\times10^{14}$ cm⁻³, $p=2.89\times10^{13}$ and $n=1.41\times10^{13}$ cm⁻³, yet $R_H=-5.7\times10^4$ cm³/C. In this model with one hole mobility, holes are the majority while the Hall sign is still that of electrons. Real germanium also has light holes, which strengthen the hole term and narrow this window. With hole masses of 0.33 and 0.043 electron masses, equal scattering times and the same mean mobility, the weak-field threshold falls to about $8.1\times10^{14}$ cm⁻³, and the sign at the intermediate density is just positive. The light holes then have a mobility near 11 000 cm²/Vs, so this limit needs small fields: in the same model the sign at that density is negative again at 0.3 T, and the threshold rises to $8.4\times10^{14}$ cm⁻³ at 1 T.

Now put $2\times10^{15}$ cm⁻³ copper on lattice sites. Solving (1) gives $\mu=0.220$ eV and $p=1.02\times10^{15}$ cm⁻³. Most copper atoms hold one extra electron, so $p\approx N_{\rm Cu}-N_D$. The same wafer without added acceptors has $n=1.0\times10^{15}$ cm⁻³. Copper alone can thus turn an ordinary n-type density into a similar p-type density.

**Why the hole density does not identify a vacancy**

A measured $p$ at known temperature fixes $\mu$, and therefore $n$ and every $\bar q_a$ of the assumed species. Equation (1) then becomes

$$N_{\rm Cu}\bar q_{\rm Cu}+N_{\rm nat}\bar q_{\rm nat}=N_D+p-n, \tag{3}$$

where "nat" denotes a native acceptor. This is one equation for two densities.

As an illustration, choose a hypothetical native double acceptor with levels at 0.10 and 0.30 eV. These are not claimed to be the levels of the real vacancy. Three compositions give the same $p=1.02\times10^{15}$ cm⁻³ at 300 K:

- $2.00\times10^{15}$ cm⁻³ copper;
- $2.02\times10^{15}$ cm⁻³ native acceptors;
- $1.00\times10^{15}$ cm⁻³ copper with $1.01\times10^{15}$ cm⁻³ native acceptors.

Reading a vacancy density from the hole density assumes that the copper term in (3) is zero. It does not establish it. Even without copper, the two densities are not equal: (3) gives $N_{\rm nat}=(N_D+p-n)/\bar q_{\rm nat}$, so the donor density and the charge per defect must also be known. In the native-only sample above there are about two defects per hole.

**What cooling the sample can add**

At low temperature, suppose $N>N_D$ and only the neutral and singly negative states of one acceptor matter. With $n$ negligible, neutrality requires $N_1=N_D+p$ singly charged acceptors, leaving $N_0=N-N_D-p$ neutral ones. Their ratio is

$$\frac{N_1}{N_0}=\frac{w_1}{w_0}e^{(\mu-E_1)/kT}.$$

Multiplication by $p=N_ve^{-\mu/kT}$ removes $\mu$:

$$\frac{p(p+N_D)}{N-N_D-p}=K,\qquad
K=N_v\frac{w_1}{w_0}e^{-E_1/kT}. \tag{4}$$

Rearranged, $p^2+(N_D+K)p-K(N-N_D)=0$, whose positive root is

$$p=\frac{2K(N-N_D)}{N_D+K+\sqrt{(N_D+K)^2+4K(N-N_D)}}.$$

Here $N_v\propto T^{3/2}$. The factor $w_1/w_0$ is $6/4$ for copper. For the native double acceptor the weights are $6,4,1$, so the factor is $4/6$.

At 77 K, with the defect and donor densities held fixed, the copper sample has $p=6.0\times10^{14}$ cm⁻³, the native sample $1.3\times10^{11}$ cm⁻³ and the mixture $9.3\times10^{12}$ cm⁻³. Samples that agreed at room temperature now differ by orders of magnitude. The mixture's value is especially sensitive to composition, because its copper density equals the donor density: 5% more copper would raise it about fourfold.

Two limits show how to read a freeze-out slope. If $p\ll N_D$ and $p\ll N-N_D$, (4) gives

$$p\approx K\frac{N-N_D}{N_D},$$

so $\ln(p/T^{3/2})$ plotted against $1/kT$ has slope $-E_1$. Between 28 and 32 K the full solution for the copper sample indeed gives 0.040 eV. If instead $N_D\ll p\ll N$, then $p^2\approx KN$. Since $p\propto T^{3/4}e^{-E_1/2kT}$, the activation energy is halved. Compensation must therefore be known before a slope is assigned to a level.

Even a correct level is not a chemical assay. A native acceptor with a level near 0.04 eV could show the same freeze-out slope as copper.

**Can copper enter in ten minutes?**

First suppose that dislocations or other internal sources keep the vacancy density at equilibrium. Let $c_i$ and $c_s$ be the interstitial and substitutional copper densities. Fast exchange then keeps $c_s=rc_i$. Only the interstitials move, but both forms count in conservation:

$$\frac{\partial(c_i+c_s)}{\partial t}=D_i\frac{\partial^2c_i}{\partial x^2}.$$

Substituting $c_s=rc_i$ and dividing by $1+r$,

$$\frac{\partial c_i}{\partial t}=D_{\rm eff}\frac{\partial^2c_i}{\partial x^2},
\qquad D_{\rm eff}=\frac{D_i}{1+r}.$$

For the rough values $D_i=10^{-4}$ cm²/s and $r=9$ at 973 K, $D_{\rm eff}=10^{-5}$ cm²/s. A constant $r$ is reasonable here: even with the gap held at its 300 K value, the intrinsic density at 973 K is $8\times10^{17}$ cm⁻³ (gap narrowing raises it further), far above the dopant densities, so incoming copper hardly shifts the hot Fermi level.

Let the wafer thickness be $L=0.5$ mm and hold both surfaces at constant copper density. The deficit from the final density vanishes at the faces. Its slowest mode is $\sin(\pi x/L)$, which decays with time constant

$$\tau=\frac{L^2}{\pi^2D_{\rm eff}}
=\frac{(0.05\ \mathrm{cm})^2}{\pi^2(10^{-5}\ \mathrm{cm^2/s})}
\approx25\ \mathrm s.$$

A uniform initial deficit of one has sine coefficients $4/(m\pi)$ for odd $m$ and zero for even $m$. Each odd sine has spatial average $2/(m\pi)$. The unfilled fraction is thus

$$1-F=\frac{8}{\pi^2}\sum_{m\ \rm odd}\frac{e^{-m^2t/\tau}}{m^2}. \tag{5}$$

After 600 s it is about $4\times10^{-11}$ in this model. Ten minutes is ample.

**How much copper must be on the surface?**

Now consider a finite dose $S$ per face, fully absorbed and spread evenly, with no precipitation. Conservation gives

$$2S=L(c_s+c_i)=LN\left(1+\frac1r\right),$$

where $N=c_s$. For the example,

$$S=\frac{0.05\ \mathrm{cm}}2(2\times10^{15}\ \mathrm{cm^{-3}})
\left(1+\frac19\right)=5.6\times10^{13}\ \mathrm{cm^{-2}}.$$

This is 0.089 of a monolayer on a (100) face. A surface that looks clean is no evidence against such a dose.

At fixed dose and $r$, $N\propto1/L$: doubling the thickness lowers the copper density to $1.0\times10^{15}$ cm⁻³. Fully equilibrated vacancies at fixed temperature have no such thickness dependence, if the quench retains the same fraction. The comparison fails as a discriminator if a plentiful source holds the surface copper density fixed, since copper then also approaches a thickness-independent value once the wafer has had time to fill.

**When vacancies limit the copper**

In a crystal with few internal vacancy sources, vacancies must diffuse in from the surfaces. Suppose interstitial copper has already become uniform and a surface source holds it at its final density. Exchange then keeps $c_s/c_V=C_s/C_V$, where capitals denote the final equilibrium densities. Each vacancy consumed leaves one substitutional copper atom, so

$$\frac{\partial(c_V+c_s)}{\partial t}=D_V\frac{\partial^2c_V}{\partial x^2}.$$

The same substitution as before gives

$$D_{\rm slow}=\frac{D_VC_V}{C_V+C_s}\approx\frac{D_VC_V}{C_s}
\qquad(C_V\ll C_s).$$

If vacancies carry the self-diffusion, $D_{\rm self}=fD_VC_V/N_{\rm site}$, with $f$ the correlation factor and $N_{\rm site}$ the density of lattice sites. Eliminating $D_VC_V$,

$$D_{\rm slow}\approx\frac{D_{\rm self}N_{\rm site}}{fC_s}.$$

A rough $D_{\rm self}=2\times10^{-15}$ cm²/s with $f=0.5$ gives $D_{\rm slow}=8.8\times10^{-8}$ cm²/s. The time constant becomes 2900 s, and (5) gives a mean filling of 33% after 600 s. The fixed interstitial density matters: if the finite dose above instead enters at once as interstitials, their density starts ten times higher and falls as sites fill, and the mean filling after 600 s is about 68%. That case ignores the solubility limit: it drives the substitutional copper at the surface to nearly $2\times10^{16}$ cm⁻³, whereas germanium near 700 °C dissolves only roughly $3\times10^{15}$ cm⁻³. With the interstitial density capped at the corresponding value, the excess copper stays on the surface and the filling is about 40%.

Near one face, while the other is still remote, the constant-surface solution is

$$c_s(x,t)=C_s\,\mathrm{erfc}\!\left(\frac{x}{2\sqrt{D_{\rm slow}t}}\right).$$

Setting $c_s=N^*$ locates the type boundary, ignoring the width of the depletion region:

$$x^*=2\sqrt{D_{\rm slow}t}\;\mathrm{erfc}^{-1}(N^*/C_s)\approx91\ \mu\mathrm m.$$

This also leaves out residual interstitial copper; if all of it remained as single donors, the boundary would lie near 76 μm. In either case the wafer has p-type skins and an n-type core. A measurement confined to a skin would miss the core. With the layers summed as parallel conductors, a Hall measurement through the whole thickness would still show the electron sign, since the mean densities are $n\approx3\times10^{14}$ and $p\approx1.5\times10^{14}$ cm⁻³. The wafer should therefore be profiled in depth.

**What a vacancy-only explanation would require**

Let $G$ be the effective free energy of forming one vacancy, including vibrational entropy and the available charge states. For $N_V$ vacancies among $N_{\rm site}$ sites, minimize

$$N_VG-kT\ln\binom{N_{\rm site}}{N_V}.$$

For large numbers, the derivative of the logarithm is $\ln[(N_{\rm site}-N_V)/N_V]$. Setting the total derivative to zero gives

$$G=kT\ln\frac{N_{\rm site}-N_V}{N_V},\qquad
N_V\approx N_{\rm site}e^{-G/kT}.$$

The native-only sample needs $2.02\times10^{15}$ cm⁻³ defects. If these are equilibrium vacancies at 973 K and all survive the quench, $G$ must be 1.42 eV. A larger $G$ would supply too few; losses during cooling would require a smaller one. This is a condition to compare with independent evidence, not a measured formation energy.

**What the quench does**

Quenching does not single out vacancies, because it can also retain copper. With the hot value of $D_{\rm eff}$, the length $\sqrt{D_{\rm eff}t}$ is 32 μm for 1 s and 1000 μm for 1000 s. If exchange stays fast and $r$ does not fall on cooling, $D_{\rm eff}$ drops with $D_i$, and these lengths overestimate the motion during cooling over the same times. Interstitials that no longer exchange with lattice sites move with $D_i$ instead and can travel farther. In either case the growth of the length with time shows why a slow cool gives copper much more opportunity to reach surfaces or precipitation sites.

**How far to trust these numbers for a real wafer**

The levels, mobilities, band densities and diffusivities are rough values for germanium, and the donor density is that of a lightly doped wafer. Vacancy supply is a major uncertainty: changing from plentiful internal sources to surface supply reduces the ten-minute filling from nearly complete to 33% when the interstitial density is held fixed. Residual interstitial copper also matters. If all of it remained as single donors after the quench, $p$ would fall from $1.02\times10^{15}$ to $8.0\times10^{14}$ cm⁻³. Moving the second copper level by 0.02 eV either way places $N^*$ between $6.6\times10^{14}$ and $8.5\times10^{14}$ cm⁻³; equal state weights give $6.9\times10^{14}$ cm⁻³. Incomplete donor ionization (0.03% in the control) and Fermi statistics (below 0.01%) are negligible at 300 K. The Hall threshold further assumes one mobility per carrier type, whereas germanium has both light and heavy holes.

**The experiment that would decide**

Use matched wafers with the same donors, thickness, thermal history and quench. Exclude copper from one set as completely as possible, and add a known trace to another. Measure the copper chemically through the depth, and measure the acceptor levels electrically.

A chemical profile counts all copper, so it sets only an upper limit on the substitutional part. In both (1) and (2), take $N_D$ as the donor density that remains after the quench, including any interstitial copper donors.

If the copper-free wafers stay n-type while the dosed wafers convert with the hole density that (1) predicts from their substitutional copper, copper explains the conversion under those conditions. If wafers still convert with too little total copper to satisfy (2), another acceptor is required. Even then, calling it a vacancy needs evidence specific to vacancies, since other impurities and native complexes can also accept electrons. The numerical output below lists the main values for the example.

## Table of computed values

```
Gap: 0.66 eV
Copper levels: 0.04, 0.33, 0.40 eV
Native model levels: 0.10, 0.30 eV
Nc at 300 K: 1e+19 cm^-3
Nv at 300 K: 5e+18 cm^-3
Donors: 1e+15 cm^-3
Substitutional copper: 2e+15 cm^-3
Electron mobility: 3900 cm2/Vs
Hole mobility: 1900 cm2/Vs
Intrinsic density, 300 K: 2.022e+13 cm^-3
Intrinsic Fermi level: 0.321 eV
Copper mean charge there: 1.327 electrons
Copper threshold for p=n: 7.538e+14 cm^-3
Copper threshold, Hall sign: 8.679e+14 cm^-3
Intermediate copper density: 8.108e+14 cm^-3
Intermediate n: 1.414e+13 cm^-3
Intermediate p: 2.891e+13 cm^-3
Intermediate Hall coefficient: -5.705e+04 cm^3/C
Copper-free control n: 1e+15 cm^-3
Copper sample p, 300 K: 1.018e+15 cm^-3
Copper sample Fermi level: 0.2197 eV
Native density for same p: 2.024e+15 cm^-3
Mixture: copper density: 1e+15 cm^-3
Mixture: native density: 1.012e+15 cm^-3
Copper sample p, 77 K: 5.956e+14 cm^-3
Native sample p, 77 K: 1.265e+11 cm^-3
Mixture p, 77 K: 9.308e+12 cm^-3
Copper slope energy, 28-32 K: 0.04 eV
Wafer thickness: 0.5 mm
Heating temperature: 973 K
Heating time: 600 s
Interstitial diffusivity: 0.0001 cm2/s
Substitutional/interstitial ratio: 9 (ratio)
Effective diffusivity: 1e-05 cm2/s
Fast filling time constant: 25.33 s
Fast unfilled fraction after heating: 4.184e-11 (fraction)
Copper dose per face: 5.556e+13 cm^-2
Dose / (100) monolayer: 0.08899 (fraction)
Same dose, double thickness: copper: 1e+15 cm^-3
Vacancy free energy needed: 1.417 eV
Self-diffusivity input: 2e-15 cm2/s
Self-diffusion correlation factor: 0.5 (factor)
Vacancy-limited diffusivity: 8.824e-08 cm2/s
Vacancy-limited time constant: 2871 s
Vacancy-limited mean filling: 0.3284 (fraction)
Vacancy-limited p skin: 90.93 um
p with residual interstitial donors: 8.008e+14 cm^-3
Threshold, second level -0.02 eV: 6.604e+14 cm^-3
Threshold, second level +0.02 eV: 8.457e+14 cm^-3
Threshold, equal state weights: 6.922e+14 cm^-3
Neutral donor fraction, control: 0.0003183 (fraction)
Largest Fermi-statistics error: 7.195e-05 (fraction)
Intrinsic density at heating T: 8.067e+17 cm^-3
Copper path in 1 s at heating T: 31.62 um
Copper path in 1000 s at heating T: 1000 um
```
